# The Wang-Ziegler transverse kernel and its closed-shell triplet limit: verification in Python

```python
"""
Result under test: in the adiabatic noncollinear LSDA the transverse kernel is
    K = (v_up - v_down) / (n_up - n_down),   delta v_ud = K * delta rho_ud,
and for vanishing spin polarization K tends to f_uu - f_ud, the triplet kernel.

Symbols: n density; m spin-density vector; s = |m|; zeta = s/n;
rho = (n + m.sigma)/2 the 2x2 density matrix with eigenvalues n_up, n_down;
v_up, v_down first and f_uu, f_ud, f_dd second derivatives of the xc energy
density with respect to n_up, n_down. Atomic units unless a label says eV.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
FUNCTIONAL = "lda,vwn"
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def lsda(n_up, n_down, xc=FUNCTIONAL):
    """Energy density, (v_up, v_down), and (f_uu, f_ud, f_dd) on points."""
    spin_densities = np.array([np.atleast_1d(n_up), np.atleast_1d(n_down)],
                              dtype=float)
    exc, vxc, fxc = dft.libxc.eval_xc(xc, spin_densities, spin=1, deriv=2)[:3]
    return exc * spin_densities.sum(axis=0), vxc[0], fxc[0]


def transverse_kernel(n_up, n_down, xc=FUNCTIONAL):
    v = lsda(n_up, n_down, xc)[1]
    difference = np.atleast_1d(n_up - n_down)
    safe = np.abs(difference) > 1e-16
    return np.where(safe, (v[:, 0] - v[:, 1]) / np.where(safe, difference, 1), 0)


def density_matrix(q):
    return 0.5 * (q[0] * np.eye(2) + np.einsum("k,kab->ab", q[1:], PAULI))


def energy_density(q):
    """Noncollinear LSDA energy density at q = (n, m_x, m_y, m_z)."""
    low, high = np.linalg.eigvalsh(density_matrix(q))
    return lsda(high, low)[0][0]


def potential_matrix(rho):
    """Potential with the eigenvectors of rho and eigenvalues v_down, v_up."""
    (low, high), vectors = np.linalg.eigh(rho)
    v_up, v_down = lsda(high, low)[1][0]
    return vectors @ np.diag([v_down, v_up]) @ vectors.conj().T


def numerical_gradient(q, h=1e-4):
    steps = h * np.eye(4)
    return np.array([(energy_density(q + d) - energy_density(q - d)) / (2 * h)
                     for d in steps])


def numerical_hessian(q, h=3e-4):
    steps = h * np.eye(4)
    return np.array([[(energy_density(q + a + b) - energy_density(q + a - b)
                       - energy_density(q - a + b) + energy_density(q - a - b))
                      / (4 * h * h) for b in steps] for a in steps])


# ---- Local tests: a tilted spin density, derivatives from the energy alone ----
n0, zeta0 = 0.30, 0.50
s0 = n0 * zeta0
axis = np.array([1.0, 2.0, 2.0]) / 3
perpendicular = np.array([2.0, 1.0, -2.0]) / 3
q0 = np.concatenate([[n0], s0 * axis])
up0, down0 = (n0 + s0) / 2, (n0 - s0) / 2
v_up0, v_down0 = lsda(up0, down0)[1][0]
f_uu0, f_ud0, f_dd0 = lsda(up0, down0)[2][0]
K0 = transverse_kernel(up0, down0)[0]

gradient = numerical_gradient(q0)
v_from_energy = gradient[0] * np.eye(2) + np.einsum("k,kab->ab", gradient[1:], PAULI)
assert np.allclose(v_from_energy, potential_matrix(density_matrix(q0)), atol=1e-6)

hessian = numerical_hessian(q0)
longitudinal = (f_uu0 - 2 * f_ud0 + f_dd0) / 4
projector = np.outer(axis, axis)
expected = np.zeros((4, 4))
expected[0, 0] = (f_uu0 + 2 * f_ud0 + f_dd0) / 4
expected[0, 1:] = expected[1:, 0] = axis * (f_uu0 - f_dd0) / 4
expected[1:, 1:] = longitudinal * projector + K0 / 2 * (np.eye(3) - projector)
assert np.allclose(hessian, expected, atol=1e-5)
transverse_numeric = perpendicular @ hessian[1:, 1:] @ perpendicular
longitudinal_numeric = axis @ hessian[1:, 1:] @ axis

# Off-diagonal change of a diagonal density matrix: the spin-flip convention.
eta = 1e-5 * np.exp(0.7j)
rho_tilted = np.array([[up0, eta], [np.conj(eta), down0]])
K_spin_flip = potential_matrix(rho_tilted)[0, 1] / eta
assert abs(K_spin_flip - K0) < 1e-6

# ---- Local tests: the limit of zero polarization ----
f_uu_c, f_ud_c, _ = lsda(n0 / 2, n0 / 2)[2][0]
K_triplet = f_uu_c - f_ud_c
hessian_closed = numerical_hessian(np.array([n0, 0.0, 0.0, 0.0]))
assert np.allclose(hessian_closed[1:, 1:], K_triplet / 2 * np.eye(3), atol=1e-5)
assert np.allclose(hessian_closed[0, 1:], 0, atol=1e-5)


def kernel_at(zeta, xc=FUNCTIONAL):
    return transverse_kernel(n0 * (1 + zeta) / 2, n0 * (1 - zeta) / 2, xc)[0]


deviation_ratio = (kernel_at(0.02) - K_triplet) / (kernel_at(0.01) - K_triplet)
assert abs(deviation_ratio - 4) < 0.02
fx = lsda(n0 / 2, n0 / 2, "lda,")[2][0]
exchange_coefficient = (kernel_at(0.01, "lda,") / (fx[0] - fx[1]) - 1) / 0.01**2
assert abs(exchange_coefficient - 5 / 27) < 1e-3

print("LOCAL KERNEL")
print(f"density n = {n0:.2f} bohr^-3, polarization zeta = {zeta0:.2f}")
print(f"v_up = {v_up0:.6f} hartree")
print(f"v_down = {v_down0:.6f} hartree")
print(f"K from the ratio = {K0:.6f} hartree bohr^3")
print(f"K from rotated density matrix = {K_spin_flip.real:.6f} hartree bohr^3")
print(f"K/2 = {K0 / 2:.6f} hartree bohr^3")
print(f"transverse d2e/dm2, numerical = {transverse_numeric:.6f} hartree bohr^3")
print(f"longitudinal d2e/dm2, numerical = {longitudinal_numeric:.6f} hartree bohr^3")
print(f"longitudinal d2e/dm2, formula = {longitudinal:.6f} hartree bohr^3")
print("LIMIT OF ZERO POLARIZATION, same n")
for zeta in (0.8, 0.4, 0.2, 0.1, 0.01):
    print(f"K at zeta {zeta:.2f} = {kernel_at(zeta):.6f} hartree bohr^3")
print(f"f_uu at zeta 0 = {f_uu_c:.6f} hartree bohr^3")
print(f"f_ud at zeta 0 = {f_ud_c:.6f} hartree bohr^3")
print(f"f_uu - f_ud = {K_triplet:.6f} hartree bohr^3")
print(f"deviation ratio, zeta 0.02 to 0.01 = {deviation_ratio:.4f}")
print(f"exchange zeta^2 coefficient = {exchange_coefficient:.5f}")
print(f"5/27 = {5 / 27:.5f}")


# ---- Spin-flip linear response in an orbital basis ----
def orbital_pairs(occupied, virtual):
    return np.einsum("gi,ga->gia", occupied, virtual).reshape(len(occupied), -1)


def spin_flip_roots(gap_flip, gap_back, pairs_flip, pairs_back, weighted_kernel):
    """Roots for up-to-down excitations coupled to down-to-up de-excitations."""
    pairs = np.hstack([pairs_flip, pairs_back])
    matrix = pairs.T @ (weighted_kernel[:, None] * pairs)
    matrix += np.diag(np.concatenate([gap_flip, gap_back]))
    matrix[len(gap_flip):] *= -1
    return np.linalg.eigvals(matrix)


# Nitrogen quartet: a rotation of all spins must cost no energy.
nitrogen = gto.M(atom="N", spin=3, basis="def2-tzvp", verbose=0)
mf_n = dft.UKS(nitrogen)
mf_n.xc = FUNCTIONAL
mf_n.conv_tol, mf_n.conv_tol_grad, mf_n.max_cycle = 1e-11, 1e-7, 100
mf_n.kernel()
assert mf_n.converged
ao = dft.numint.eval_ao(nitrogen, mf_n.grids.coords)
orb_up, orb_down = ao @ mf_n.mo_coeff[0], ao @ mf_n.mo_coeff[1]
e_up, e_down = mf_n.mo_energy
n_occ_up, n_occ_down = nitrogen.nelec
density_up = (orb_up[:, :n_occ_up] ** 2).sum(axis=1)
density_down = (orb_down[:, :n_occ_down] ** 2).sum(axis=1)
keep = density_up + density_down > 1e-12
kernel_n = np.zeros(len(density_up))
kernel_n[keep] = transverse_kernel(density_up[keep], density_down[keep])
kernel_n *= mf_n.grids.weights
gap_flip = (e_down[None, n_occ_down:] - e_up[:n_occ_up, None]).ravel()
gap_back = (e_up[None, n_occ_up:] - e_down[:n_occ_down, None]).ravel()
pairs_flip = orbital_pairs(orb_up[:, :n_occ_up], orb_down[:, n_occ_down:])
pairs_back = orbital_pairs(orb_down[:, :n_occ_down], orb_up[:, n_occ_up:])
smallest = {}
for scale in (0.0, 0.5, 1.0):
    roots = spin_flip_roots(gap_flip, gap_back, pairs_flip, pairs_back,
                            scale * kernel_n)
    smallest[scale] = np.abs(roots).min()
assert smallest[1.0] < 1e-5
assert smallest[0.5] > 1e-2 and smallest[0.0] > 1e-2

print("NITROGEN ATOM, QUARTET: smallest |spin-flip root|")
print(f"without kernel = {smallest[0.0] * HARTREE_EV:.4f} eV")
print(f"with K/2 in place of K = {smallest[0.5] * HARTREE_EV:.4f} eV")
print(f"with K = {smallest[1.0] * HARTREE_EV:.1e} eV")

# Zinc closed shell: spin-flip roots against the unreduced M_S = 0 problem.
zinc = gto.M(atom="Zn", basis="unc-def2-tzvp", verbose=0)
mf = dft.RKS(zinc).sfx2c1e()
mf.xc = FUNCTIONAL
mf.grids.atom_grid = {"Zn": (100, 110)}
mf.grids.prune = None
mf.conv_tol = 1e-10
eri = zinc.intor("int2e", aosym="s8")
mf._eri = eri
mf.kernel()
assert mf.converged
n_occ = zinc.nelectron // 2
virtual_limit = 10.0
active_occ = np.arange(n_occ - 6, n_occ)
active_vir = np.array([p for p in range(n_occ, len(mf.mo_energy))
                       if mf.mo_energy[p] < virtual_limit])
c_occ, c_vir = mf.mo_coeff[:, active_occ], mf.mo_coeff[:, active_vir]
ao = dft.numint.eval_ao(zinc, mf.grids.coords)
density = 2 * ((ao @ mf.mo_coeff[:, :n_occ]) ** 2).sum(axis=1)
keep = density > 1e-12
density, weights = density[keep], mf.grids.weights[keep]
pairs = orbital_pairs(ao[keep] @ c_occ, ao[keep] @ c_vir)
gaps = (mf.mo_energy[None, active_vir] - mf.mo_energy[active_occ, None]).ravel()

small_zeta = 1e-3
K_zinc = transverse_kernel(density * (1 + small_zeta) / 2,
                           density * (1 - small_zeta) / 2)
flip = spin_flip_roots(gaps, gaps, pairs, pairs, weights * K_zinc)
assert np.abs(flip.imag).max() < 1e-6
flip = np.sort(flip.real[flip.real > 0])

hartree_term = ao2mo.incore.general(eri, (c_occ, c_vir, c_occ, c_vir),
                                    compact=False)
f_closed = lsda(density / 2, density / 2)[2]
same = hartree_term + pairs.T @ ((weights * f_closed[:, 0])[:, None] * pairs)
opposite = hartree_term + pairs.T @ ((weights * f_closed[:, 1])[:, None] * pairs)
coupling = np.block([[same, opposite], [opposite, same]])
root_gap = np.sqrt(np.concatenate([gaps, gaps]))
squares, vectors = np.linalg.eigh(
    np.diag(root_gap**4) + 2 * root_gap[:, None] * coupling * root_gap[None, :])
assert squares.min() > 0
conserving = np.sqrt(squares)
half = len(gaps)
spin_parity = 2 * (vectors[:half] * vectors[half:]).sum(axis=0)
triplet = conserving[spin_parity < 0][0]
singlet = conserving[spin_parity > 0][0]

number_compared = 20
mismatch = max(np.abs(conserving - w).min() for w in flip[:number_compared])
assert mismatch < 1e-6
assert abs(flip[0] - triplet) < 1e-6
assert flip[2] - flip[0] < 1e-5 and flip[3] - flip[0] > 1e-3
lowest_pair = np.argmin(gaps)
gap = gaps[lowest_pair]
element = np.sum(weights * K_zinc * pairs[:, lowest_pair] ** 2)
estimate = np.sqrt(gap * (gap + 2 * element))
assert triplet < gap < singlet

print("ZINC ATOM, CLOSED SHELL, SCALAR RELATIVISTIC")
print(f"basis functions = {zinc.nao}")
print(f"active occupied = {len(active_occ)}, virtual = {len(active_vir)}")
print(f"virtual orbital energy limit = {virtual_limit:.1f} hartree")
print(f"auxiliary polarization zeta = {small_zeta:.0e}")
print(f"4s-4p orbital gap = {gap * HARTREE_EV:.4f} eV")
print(f"4s-4p element of K = {element * HARTREE_EV:.4f} eV")
print(f"one-transition triplet estimate = {estimate * HARTREE_EV:.4f} eV")
print(f"lowest spin-flip root = {flip[0]:.6f} hartree")
print(f"lowest spin-flip root = {flip[0] * HARTREE_EV:.4f} eV")
print(f"lowest M_S = 0 triplet = {triplet * HARTREE_EV:.4f} eV")
print(f"lowest singlet = {singlet * HARTREE_EV:.4f} eV")
print(f"spin-flip roots compared = {number_compared}")
print(f"largest mismatch = {mismatch * HARTREE_EV:.1e} eV")
print("tests ok")
```

It prints:

```
LOCAL KERNEL
density n = 0.30 bohr^-3, polarization zeta = 0.50
v_up = -0.807177 hartree
v_down = -0.620581 hartree
K from the ratio = -1.243974 hartree bohr^3
K from rotated density matrix = -1.243974 hartree bohr^3
K/2 = -0.621987 hartree bohr^3
transverse d2e/dm2, numerical = -0.621987 hartree bohr^3
longitudinal d2e/dm2, numerical = -0.670037 hartree bohr^3
longitudinal d2e/dm2, formula = -0.670037 hartree bohr^3
LIMIT OF ZERO POLARIZATION, same n
K at zeta 0.80 = -1.326750 hartree bohr^3
K at zeta 0.40 = -1.226392 hartree bohr^3
K at zeta 0.20 = -1.201610 hartree bohr^3
K at zeta 0.10 = -1.195100 hartree bohr^3
K at zeta 0.01 = -1.192921 hartree bohr^3
f_uu at zeta 0 = -1.356579 hartree bohr^3
f_ud at zeta 0 = -0.163679 hartree bohr^3
f_uu - f_ud = -1.192899 hartree bohr^3
deviation ratio, zeta 0.02 to 0.01 = 3.9996
exchange zeta^2 coefficient = 0.18519
5/27 = 0.18519
NITROGEN ATOM, QUARTET: smallest |spin-flip root|
without kernel = 4.0732 eV
with K/2 in place of K = 2.1002 eV
with K = 2.1e-08 eV
ZINC ATOM, CLOSED SHELL, SCALAR RELATIVISTIC
basis functions = 95
active occupied = 6, virtual = 33
virtual orbital energy limit = 10.0 hartree
auxiliary polarization zeta = 1e-03
4s-4p orbital gap = 5.0484 eV
4s-4p element of K = -0.5502 eV
one-transition triplet estimate = 4.4644 eV
lowest spin-flip root = 0.162236 hartree
lowest spin-flip root = 4.4147 eV
lowest M_S = 0 triplet = 4.4147 eV
lowest singlet = 6.0413 eV
spin-flip roots compared = 20
largest mismatch = 1.4e-07 eV
tests ok
```
